# Why a steady anodising voltage does not mean growth has stopped

**Comment on the claim that the oxide is complete once the voltage is steady**

The argument under review concerns an aluminium sheet anodised in oxalic acid at a constant current density of 5 mA/cm² for 30 minutes. The voltage climbs for about half a minute, reaches 40 V and stays there. The argument then runs:

1. The voltage across an anodic oxide is proportional to its thickness.
2. The voltage has stopped rising, so the thickness has stopped rising.
3. The charge passed after the first half minute therefore makes no oxide, and the run could be cut short without loss.

The first statement is nearly right, and the error lies in one word. The voltage is proportional to the thickness of the oxide that carries the field. In a porous film that is a thin part of the whole. The questions to settle are what the plateau measures, where the later charge goes, and which measurement would decide the matter.

**What the voltage measures**

A porous anodic film has two parts. Next to the metal lies a compact barrier layer of thickness \(b\). Above it stands a porous layer of thickness \(h\), with pores open to the acid. Ions must cross the barrier layer through solid oxide.

They do so by hopping. Let an ion of charge \(Q\) face an energy barrier \(W\) whose top lies a distance \(a\) from the ion's resting site. A field \(E\) lowers the barrier by \(QaE\) for a forward jump and raises it by the same amount for a backward jump. The current density is the difference of the two rates:

\[
j=J_0e^{-W/kT}\left(e^{QaE/kT}-e^{-QaE/kT}\right)=2A\sinh(BE),
\]

with \(A=J_0e^{-W/kT}\) and \(B=Qa/kT\). When \(BE\gg1\), the backward term can be dropped:

\[
j\simeq A\,e^{BE}\quad\Rightarrow\quad E=\frac{1}{B}\ln\frac{j}{A}.
\]

Take the rough values \(A=10^{-18}\) A/cm² and \(B=4\) cm/MV. Then \(j/A=5\times10^{15}\), its logarithm is 36.15, and

\[
E=\frac{36.15}{4\ \text{cm/MV}}=9.04\ \text{MV/cm}.
\]

Backward jumps are rarer than forward ones by a factor \(e^{-72}\), so dropping them was safe.

At fixed current and temperature the field is thus fixed. Treating the barrier as flat and assigning the whole voltage to it, one has \(U=Eb\). A small change obeys

\[
dU=E\,db+b\,dE .
\]

The second term vanishes because \(E\) is fixed, which leaves \(db=dU/E\). A constant voltage at constant ionic current and temperature therefore means a constant barrier thickness:

\[
b=\frac{U}{E}=\frac{40\ \text{V}}{9.04\ \text{MV/cm}}=44.3\ \text{nm},
\]

or 1.11 nm per volt. So far the argument is sound, provided "thickness" is read as \(b\).

The condition of constant current matters. If the current were doubled at the same \(b\), the field would rise by \((\ln2)/B\) and the voltage by 0.77 V, with no new barrier oxide at all. Voltages taken at different currents cannot be compared as thicknesses without this correction.

**Why the porous layer is missing from the voltage**

The porous layer is also oxide, and one may ask why it needs no voltage of its own. The reason is the acid in its pores. Let \(P\) be the porosity, the fraction of the area occupied by pores, and \(\kappa\) the conductivity of the acid. Pores and walls lie side by side, so both feel the same axial field \(f\), and their currents add:

\[
j=\kappa Pf+(1-P)\,2A\sinh(Bf).
\]

For a hexagonal array with spacing \(D=100\) nm and pore diameter \(d=33\) nm, each cell has area \(\sqrt3D^2/2\) and contains one pore of area \(\pi d^2/4\). Hence

\[
P=\frac{\pi}{2\sqrt3}\left(\frac dD\right)^2=0.0988 .
\]

With \(\kappa=0.06\) S/cm, the acid can carry the whole current in a field

\[
f=\frac{j}{\kappa P}=\frac{5\times10^{-3}}{0.06\times0.0988}=0.84\ \text{V/cm}.
\]

This is about ten million times weaker than the field in the barrier. In so weak a field the hopping current in the walls is negligible, which justifies leaving it out. The drop along the pores is \(fh\). For a layer 3.36 µm thick, the value found below for the end of the run, it is 0.28 mV. This assumes acid of uniform composition. The dissolved aluminium diffuses slowly, and its gradient along the pores can raise the drop to the order of 1 to 2 mV. A voltmeter reading 40 V will not show either.

The opposite limit shows that the acid is responsible. Suppose the pores were dry, so that \(\kappa=0\), and the same current had to pass along the walls. The equation would become \(j=(1-P)Ae^{Bf}\), with a field slightly above \(E\). Across the same 3.36 µm the drop would formally be 3041 V, although real oxide would break down first. The porous oxide is hidden from the voltmeter because the acid short-circuits it.

**Where the later charge goes**

The overall reaction that forms the oxide is

\[
2\,\mathrm{Al}+3\,\mathrm{H_2O}\rightarrow\mathrm{Al_2O_3}+6\,\mathrm{H^+}+6\,e^- .
\]

Six electrons accompany each formula unit of oxide, three per aluminium atom. Assume that all the current oxidises aluminium. Not all of that aluminium stays in the film, since some passes into the acid. Let \(\eta\) be the share that stays as oxide, here taken as 0.60 throughout. After a charge \(q=jt\) per unit area, the retained oxide amounts to \(\eta q/(6F)\) moles per unit area, where \(F\) is the Faraday constant. Multiplying by the molar mass \(M_{\rm ox}\) and dividing by the density \(\rho_{\rm ox}\) gives its volume per unit area:

\[
\eta\Omega q,\qquad \Omega=\frac{M_{\rm ox}}{6F\rho_{\rm ox}}=5.68\times10^{-5}\ \text{cm}^3/\text{C}
\]

for a density of 3.1 g/cm³. This oxide must be somewhere. The barrier holds a volume \(b\) per unit area, and the walls of the porous layer hold \((1-P)h\):

\[
\eta\Omega jt=b+(1-P)h .
\]

Differentiation with respect to time, at constant \(P\), gives

\[
\frac{dh}{dt}=\frac{\eta\Omega j-db/dt}{1-P}.
\]

This equation contains the reply to the argument. On the plateau \(db/dt=0\), and

\[
\frac{dh}{dt}=\frac{\eta\Omega j}{1-P}.
\]

The porous layer lengthens at a constant rate while the voltage stands still. Conversely, if oxide were retained at the same rate while \(h\) and \(P\) stood still, all of it would have to enter the barrier, and the voltage would have to rise.

For the run in question,

\[
\eta\Omega j=0.60\times5.68\times10^{-5}\times5\times10^{-3}\ \text{cm/s}=1.70\ \text{nm/s}.
\]

Idealise the start as compact growth with the same \(\eta\), followed by a sudden change to porous growth. The barrier is then complete after \(44.3/1.70\approx26\) s, during which the voltage climbs at 1.54 V/s. From then on

\[
\frac{dh}{dt}=\frac{1.70}{1-0.0988}=1.89\ \text{nm/s},
\]

or about 113 nm per minute. Solving the volume balance for \(h\) gives the pore length at any later time:

| Time | Pore length | Barrier thickness |
|---|---|---|
| 60 s | 64 nm | 44 nm |
| 600 s | 1.09 µm | 44 nm |
| 1800 s | 3.36 µm | 44 nm |

In this model about 99 % of the final film thickness is made after the moment at which the argument declares the film complete.

One can also ask what voltage the argument's first premise would demand if it applied to the whole film. The retained oxide, spread as a compact layer, would be \(1.704\times1800\approx3070\) nm thick, and at 9.04 MV/cm it would need 2773 V. This is a formal value, since a real compact film would break down electrically before reaching it. The absence of such a voltage shows that the oxide is not a compact layer of that thickness. It does not show that the oxide is absent.

**How a layer can grow through and keep its thickness**

A constant \(b\) may suggest that nothing happens in the barrier. In fact both of its surfaces are moving. Aluminium is consumed at the metal side, and the metal surface recedes at

\[
v_{\rm m}=\frac{jM_{\rm Al}}{3F\rho_{\rm Al}}=1.73\ \text{nm/s}
\]

for a metal density of 2.70 g/cm³. Since \(b\) is constant, the pore base must follow at the same speed. The barrier moves into the metal and leaves walls behind it. In 26 s the metal surface recedes by \(1.73\times26\approx45\) nm, about one barrier thickness.

The pores lengthen at 1.89 nm/s, slightly faster than the metal recedes. The difference, about 0.16 nm/s, is the speed at which the top of the film rises above the original metal surface. The sign depends on \(\eta\), on \(P\) and on the densities; a smaller \(\eta\) could make the top sink instead.

The volume balance does not say how oxide leaves the region beneath a pore. It may dissolve at the pore base, or it may be pushed sideways into the walls. Both are compatible with the equations above, because \(\eta\) counts what remains in the film by either route. Nor does the balance predict why the barrier settles at 44 nm rather than at some other value. The plateau voltage is an input here.

The flat barrier used so far is a simplification, since the bottom of a real cell is curved. The growth rate is unaffected. Let a bottom of any fixed shape move down by \(dz\) relative to the film. Columns that pass through a wall gain a height \(dz\) of oxide, and columns that pass through a pore gain none. The gain per unit area is \((1-P)\,dz\), as before.

The voltage is affected a little. Model the barrier as the space between concentric spheres of radius 16.5 nm and \(16.5+44.3=60.8\) nm, with the current of one cell flowing radially in a cone whose base disc has the area of the cell. The current density then varies as \(1/r^2\), and the local field follows from its logarithm. Integrating that field across the shell gives 0.82 V more than the flat layer, or 2 % of 40 V. The figure depends on the cone assumed: a full hemisphere gives 0.05 V and a cone of half-angle 45° gives 1.4 V. The nearly uniform radial field also presumes a space charge of a few \(10^{19}\) elementary charges per cm³ in the oxide. Only the size of the correction, a few per cent at most, should be trusted. The correction is constant as long as the shape is constant, so it does not disturb the reading of the plateau.

**A case in which growth does fade**

The picture behind the argument fits a different experiment. Suppose a compact film without pores has reached \(b_0=44.3\) nm at 40 V, and the power supply can go no higher. The voltage is now steady because it is held. Write \(b=b_0+\delta\) with \(\delta\ll b_0\). The field becomes

\[
\frac{U}{b}\simeq E\left(1-\frac{\delta}{b_0}\right),
\qquad\text{so}\qquad
j\simeq j_0\,e^{-BE\delta/b_0},
\]

where \(E\) and \(j_0\) are the values at the start of the hold. With the same retained share, \(d\delta/dt=\eta\Omega j\). Differentiating \(j\) gives

\[
\frac{dj}{dt}=-\frac{BE}{b_0}\,j\,\frac{d\delta}{dt}=-\frac{BE\,\eta\Omega}{b_0}\,j^2 .
\]

Dividing by \(-j^2\) turns the left side into \(d(1/j)/dt\), and integration yields

\[
j=\frac{j_0}{1+t/\tau},\qquad
\tau=\frac{b_0}{BE\,\eta\Omega j_0}=\frac{44.3}{36.15\times1.704}\ \text{s}=0.72\ \text{s}.
\]

After 1 s the formula gives 2.1 mA/cm². For longer times \(\delta\) is no longer small enough, and the growth equation was integrated numerically with the full dependence on \(U/b\). After 60 s the current is 0.072 mA/cm², about 1.4 % of its starting value, and the film has thickened to 50 nm. Even here growth has become slow rather than ceased.

The two plateaus can be told apart with an ammeter. In the compact film the voltage is held and the current collapses. In the porous run the current is held at 5 mA/cm² and the voltage stays level of its own accord. The argument carries a conclusion from the first case into the second.

**What the plateau does not prove**

It would be a mistake to replace the argument by its opposite and claim that a plateau proves growth. The balance gave \(dh/dt>0\) because \(\eta\) was taken to be positive and because all the current was taken to oxidise aluminium. A steady voltage at full current is also conceivable in two other situations:

- *Oxygen evolution.* The film is nearly finished, and electrons cross it to feed a side reaction. The argument's third statement would then be nearly right: the fading ionic current would thicken the barrier by only about 11 nm in the rest of the run.
- *Polishing.* Aluminium is oxidised at the full rate, but all of it passes into the acid under a barrier of fixed thickness.

The voltage does not separate these cases, but weighing does. Two masses are needed. The film mass is what is lost when the oxide is stripped by a solution that leaves the metal alone. The metal loss is the mass of the original sheet minus that of the stripped one.

The run passes \(q=5\times10^{-3}\times1800=9\) C/cm². For porous growth the film mass is \(\eta qM_{\rm ox}/(6F)\) and the metal loss is \(qM_{\rm Al}/(3F)\). In the other two cases the film is taken as the 44 nm barrier alone, with mass \(\rho_{\rm ox}b\). With oxygen evolution, metal is taken to be consumed during the first 26 s and not afterwards. This is a slight idealisation: at 40 V the ionic current would fade gradually, as in the compact film above, and would add a few µg/cm² to both the film mass and the metal loss.

| Explanation | Film mass (µg/cm²) | Metal loss (µg/cm²) |
|---|---|---|
| Porous growth | 951 | 839 |
| Oxygen evolution | 14 | 12 |
| Polishing | 14 | 839 |

The film mass separates porous growth from both rivals by a factor of 50 or more, and the metal loss separates the rivals from each other. An electron micrograph of a cross-section would also reveal porous growth, since it shows \(h\) directly. To separate the two rivals it would have to show the metal loss as well, for example as a step of about 3 µm at a masked edge after polishing.

Weighing the sheet before and after anodising, without stripping, is a poorer test. For porous growth the net gain is a difference of two large numbers, \(951-839=112\) µg/cm². The film mass is proportional to \(\eta\), so the gain vanishes at \(\eta=0.60\times839/951=0.53\). Below that share the sheet becomes lighter while its oxide grows. Acid anions built into the film also matter: at a rough 3 % of the film mass they add 29 µg/cm², a quarter of the net gain.

**How far the numbers can be trusted**

The parameters are rough typical values for aluminium in about 0.3 M oxalic acid near room temperature, and a barrier of about 1 nm per volt lies in the usual range for such films. The growth rate is proportional to \(\eta\), which is only estimated here. A change from 0.60 to 0.65 would raise the rate by 8 %, and the real spread may be wider. The model makes the film 1.09 times as thick as the metal consumed, whereas ratios of 1.2 to 1.4 are often reported. At the same densities and porosity these would need \(\eta\) of 0.66 to 0.77 and a film mass of about 1040 to 1220 µg/cm². The oxide density and the porosity are rough values too, and errors in them also shift the pore length. If 5 % of the current went into side reactions, the final pore length would fall by 170 nm, or 5 %.

The sharp start is an idealisation. In real films the pores develop gradually, and the voltage can pass through a maximum before it settles. The effect on the final length is small. If, for example, all the oxidised aluminium were retained during the rise, the barrier would be complete after \(0.60\times26\approx16\) s instead of 26 s. Porous growth would start 10 s earlier and add about 20 nm to 3.36 µm.

Other effects bear on the barrier thickness. If 2 V of the measured 40 V fell at interfaces instead of in the oxide, \(b\) would be 2.2 nm smaller, a shift of 5 %. Being constant, such a drop would not alter the conclusion that \(b\) is steady.

Heating can shift the voltage without any change in thickness. The power is \(jU=0.2\) W/cm². With a heat transfer coefficient of roughly 0.1 W/(cm² K) to a stirred bath, the film warms by 2 K. For a hopping barrier of \(W=1.5\) eV, also a rough value, the voltage at unchanged \(b\) and \(j\) falls by 0.18 V. The shift depends strongly on \(W\), from 0.03 V at 1.0 eV to 0.27 V at 1.8 eV, and exceeds the ohmic drop in the pores roughly a hundred to a thousand times over that range. A slow drift of a few tenths of a volt should therefore not be read as barrier growth or thinning until the temperature is known.

Finally, constant growth has a limit of its own. The acid slowly dissolves the pore walls, and the mouths, being oldest, suffer most. At a rough 0.05 nm per minute, the pore radius at the mouth increases by 1.5 nm in 30 minutes, and the walls lose about 1 % of their oxide. In a much longer run, neighbouring pores would meet at the mouth when their radius reached half the spacing:

\[
t=\frac{50-16.5}{0.05}\ \text{min}=670\ \text{min}\approx11\ \text{h}.
\]

By then the pores would have grown to about 76 µm, if the acid in them stayed fresh and the temperature steady. Later the upper ends of the walls would disappear altogether. Each slice of wall has the same lifetime in this model, so the top would eventually be lost as fast as new wall is added at the base. The net length would then stop increasing, although oxide was still being formed and the voltage was still level. The plateau would be as silent about that change as it was about the growth before it.

**Recommendation**

The first statement of the argument should be restricted to the barrier layer, and the second to a constant \(b\), which follows only while the ionic current and the temperature are constant. The third does not follow and should be withdrawn unless stripping shows a film mass of only about 14 to 17 µg/cm², the upper value allowing for the fading ionic current in the case of oxygen evolution. If a film mass of the order of 1000 µg/cm² is found (951 µg/cm² for \(\eta=0.60\)), cutting the run at half a minute would leave little more than the 44 nm barrier in place of a film 3.4 µm thick.

Numbers in the example were calculated in double precision.
